# Polarisation-resistance errors from one-sided and symmetric 10 mV steps

## Problem

A freely corroding metal carries two opposing currents. Metal dissolution gives an anodic current, counted positive, and reduction of a species in solution gives a cathodic current, counted negative. At the rest potential they cancel. The polarisation resistance \(R_p\) is the inverse slope of the net current density against potential at that point, and the corrosion current density is inferred from it. A measurement replaces the slope by a finite difference.

Consider iron in a deaerated strong acid, with these rough parameters and potentials on the hydrogen scale:

- iron dissolution: Tafel slope \(b_a=60\) mV per decade, reversible potential \(E_{\rm Fe}=-500\) mV, exchange current density \(i_{\rm Fe}=0.01\) µA/cm²;
- hydrogen evolution: Tafel slope \(b_c=120\) mV per decade, reversible potential \(E_{\rm H}=0\) mV, exchange current density \(i_{\rm H}=1\) µA/cm².

Both partial currents follow their Tafel lines. The surface is uniform, every reading is taken in the steady state, and reverse reactions, transport limits and ohmic drop are neglected at first.

1. Find the true \(R_p\) and the corrosion current density.
2. Find the error of \(R_p\), relative to its true value, for a single step of +10 mV, a single step of −10 mV, and the symmetric difference between +10 and −10 mV.
3. Find the resulting errors in the corrosion current.
4. Does the symmetric difference remain the better choice when the step is enlarged?

## First estimate by scaling

Let \(\eta\) be the potential measured from the rest potential. A Tafel slope \(b\) means a factor of ten in current per \(b\), so the current varies as an exponential with rate \(\ln 10/b\). Define

\[
a=\frac{\ln 10}{b_a}=0.03838\ \text{mV}^{-1},\qquad
c=\frac{\ln 10}{b_c}=0.01919\ \text{mV}^{-1}.
\]

Near rest the net current is a power series,

\[
i(\eta)=i'\eta+\tfrac12 i''\eta^2+\tfrac16 i'''\eta^3+\dots ,
\]

with derivatives taken at \(\eta=0\). A single step of size \(h\) measures the chord from the origin. Its leading relative error has the size \(i''h/(2i')\). The anodic exponential bends the curve upwards and the cathodic one bends it downwards, so \(i''/i'\) is of the order of the difference \(a-c\). Hence

\[
\text{one-sided error}\sim\frac{(a-c)h}{2}
=\frac{0.01919\times10}{2}\approx 10\ \%.
\]

In the symmetric difference the quadratic term cancels, because it has the same value at \(+h\) and \(-h\). The cubic term remains, with relative size \(i'''h^2/(6i')\). If the steeper branch sets the scale, \(i'''/i'\sim a^2\), and

\[
\text{symmetric error}\sim\frac{(ah)^2}{6}
=\frac{(0.3838)^2}{6}\approx 2.5\ \%.
\]

The estimate predicts an advantage of about a factor of four for the symmetric difference.

## Exact solution

### Rest potential and true resistance

At the rest potential \(E_0\) the two partial currents are equal in size:

\[
i_{\rm Fe}\,10^{(E_0-E_{\rm Fe})/b_a}
=i_{\rm H}\,10^{-(E_0-E_{\rm H})/b_c}.
\]

Taking decimal logarithms and collecting \(E_0\) on the left gives

\[
E_0\left(\frac1{b_a}+\frac1{b_c}\right)
=\log_{10}\frac{i_{\rm H}}{i_{\rm Fe}}
+\frac{E_{\rm Fe}}{b_a}+\frac{E_{\rm H}}{b_c}.
\]

The right side is \(2-8.3333+0=-6.3333\), and the bracket is \(0.025\) mV⁻¹, so \(E_0=-253.3\) mV. The common size of the partial currents is the corrosion current density,

\[
i_{\rm corr}=1\times10^{253.33/120}=129.2\ \text{µA/cm}^2 .
\]

Moving the potential by \(\eta\) multiplies the anodic current by \(e^{a\eta}\) and the cathodic current by \(e^{-c\eta}\). Therefore

\[
i(\eta)=i_{\rm corr}\left(e^{a\eta}-e^{-c\eta}\right).
\]

Its derivative is \(i_{\rm corr}(a e^{a\eta}+c e^{-c\eta})\), which equals \(i_{\rm corr}(a+c)\) at \(\eta=0\). The true polarisation resistance is the inverse,

\[
R_p=\frac{B}{i_{\rm corr}},\qquad
B=\frac1{a+c}=\frac{b_ab_c}{\ln10\,(b_a+b_c)}=17.37\ \text{mV}.
\]

With \(i_{\rm corr}=0.1292\) mA/cm² this gives \(R_p=134.5\) Ω cm².

### The three finite differences

The measured quantities are

\[
R_+=\frac{h}{i(h)},\qquad
R_-=\frac{-h}{i(-h)},\qquad
R_s=\frac{2h}{i(h)-i(-h)} .
\]

Write \(x=ah\) and \(y=ch\), and use \(e^{\pm u}=\cosh u\pm\sinh u\). Then

\[
\frac{i(h)}{i_{\rm corr}}=e^x-e^{-y}
=(\sinh x+\sinh y)+(\cosh x-\cosh y),
\]

\[
\frac{i(-h)}{i_{\rm corr}}=e^{-x}-e^{y}
=-(\sinh x+\sinh y)+(\cosh x-\cosh y).
\]

The tangent at rest would give a current of size \(i_{\rm corr}(x+y)\). Dividing by it defines two dimensionless numbers,

\[
S=\frac{\sinh x+\sinh y}{x+y},\qquad
D=\frac{\cosh x-\cosh y}{x+y}.
\]

Thus \(i(h)=i_{\rm corr}(x+y)(S+D)\) and \(i(-h)=-i_{\rm corr}(x+y)(S-D)\). Since \(R_p=h/[i_{\rm corr}(x+y)]\),

\[
\frac{R_+}{R_p}=\frac1{S+D},\qquad
\frac{R_-}{R_p}=\frac1{S-D},\qquad
\frac{R_s}{R_p}=\frac1S .
\]

The corrosion current cancels from these ratios: at fixed Tafel slopes and step size, the relative errors are the same for a slowly and a rapidly corroding electrode. The symmetric difference averages the two conductances \(1/R_+\) and \(1/R_-\), so \(R_s\) is the harmonic mean of the two one-sided resistances.

For \(h=10\) mV, \(x=0.3838\) and \(y=0.1919\), which give \(S=1.0185\) and \(D=0.0974\). The currents are \(+82.97\) and \(-68.48\) µA/cm². Hence

\[
R_+=\frac{10\ \text{mV}}{0.08297\ \text{mA/cm}^2}=120.5\ \Omega\,\text{cm}^2,
\]

\[
R_-=\frac{10\ \text{mV}}{0.06848\ \text{mA/cm}^2}=146.0\ \Omega\,\text{cm}^2,
\]

\[
R_s=\frac{20\ \text{mV}}{0.15145\ \text{mA/cm}^2}=132.1\ \Omega\,\text{cm}^2 .
\]

Relative to the true \(R_p\), the errors are **−10.4 % for the anodic step, +8.6 % for the cathodic step and −1.8 % for the symmetric difference**.

The signs follow from the curvature. The anodic branch is the steeper exponential, so a positive step draws more current than the tangent predicts and the resistance appears too small. A negative step of this size draws less, and the resistance appears too large. If the anodic slope were 120 and the cathodic slope 60 mV per decade, \(D\) would change sign: the two one-sided errors would change places and the symmetric error would stay the same. For equal slopes \(D=0\), and a single step is as good as the difference.

The symmetric error has a fixed sign in this model. Because \(\sinh u>u\) for positive \(u\), \(S>1\), and the symmetric difference underestimates \(R_p\) for every pair of positive Tafel slopes.

### Errors in the corrosion current

With the correct \(B\), the inferred corrosion current is \(B/R\), and its ratio to the true value is \(R_p/R\). This ratio is \(S+D\), \(S-D\) or \(S\), so the errors relative to the true corrosion current are +11.6 %, −7.9 % and +1.9 %. The inferred values are 144.1, 119.0 and 131.5 µA/cm², against the true 129.2 µA/cm².

If all the iron dissolves uniformly as doubly charged ions, the penetration rate is \(i_{\rm corr}M/(2F\rho)\), where \(F\) is the Faraday constant, \(M=55.845\) g/mol and \(\rho=7.87\) g/cm³. The true rate is 1.50 mm per year. The anodic step, the cathodic step and the symmetric difference give 1.67, 1.38 and 1.53 mm per year.

## Comparison of estimate and exact result

Expanding the exact ratios shows what the estimate kept and what it lost. To third order in the numerator,

\[
\sinh x+\sinh y\simeq(x+y)+\frac{x^3+y^3}{6},\qquad
x^3+y^3=(x+y)(x^2-xy+y^2),
\]

and to second order \(\cosh x-\cosh y\simeq(x^2-y^2)/2\). Division by \(x+y\) gives

\[
S\simeq1+qh^2,\quad D\simeq ph,\qquad
p=\frac{a-c}{2},\quad q=\frac{a^2-ac+c^2}{6}.
\]

With \(1/(1+\epsilon)\simeq1-\epsilon+\epsilon^2\) and \(\epsilon=\pm ph+qh^2\), the errors through second order are

\[
\frac{R_\pm}{R_p}-1\simeq\mp ph+(p^2-q)h^2,\qquad
\frac{R_s}{R_p}-1\simeq-qh^2 .
\]

Here \(ph=9.59\) %, \(qh^2=1.84\) % and \((p^2-q)h^2=-0.92\) %. The series gives −10.5 %, +8.7 % and −1.8 %, close to the exact values.

The scaling estimate had the correct first-order term for the single steps. It missed the second-order term, which makes the anodic error larger in size than the cathodic one. For the symmetric difference it used \(a^2\) in place of \(a^2-ac+c^2\). With \(c=a/2\) the latter is \(0.75a^2\), which reduces 2.45 % to 1.84 %. The advantage of the symmetric difference is therefore a factor of 5.7 over the anodic step and 4.7 over the cathodic one, somewhat more than estimated.

The same expansion compares two ways of combining the readings. The arithmetic mean of \(R_+\) and \(R_-\) has the leading error \((p^2-q)h^2\), because the terms \(\mp ph\) cancel. This is never larger in size than \(qh^2\): \(p^2\ge0\) gives \(p^2-q\ge-q\), and

\[
2q-p^2=\frac{4(a^2-ac+c^2)-3(a-c)^2}{12}=\frac{(a+c)^2}{12}>0
\]

gives \(p^2-q<q\). The two sizes are equal only for equal slopes. In the example, averaging resistances instead of conductances gives an exact error of −0.9 % instead of −1.8 %.

### Larger steps

At leading order, halving the step halves a one-sided error and quarters the symmetric one. Enlarging it removes the advantage over one of the single steps. For \(a>c\), \(D>0\) and \(S+D>S>1\), so the anodic step is worse than the symmetric difference at every step size. The cathodic step behaves differently, because its first-order error is positive and its second-order term is negative here. The two errors are equal in size when

\[
\frac1{S-D}-1=1-\frac1S .
\]

The second-order expressions turn this into \(ph+(p^2-q)h^2=qh^2\), or

\[
h=\frac{p}{2q-p^2}=\frac{6(a-c)}{(a+c)^2}\approx35\ \text{mV}.
\]

A numerical root search on the exact condition gives 34.0 mV. Beyond this step the single cathodic reading lies closer to \(R_p\), and its error passes through zero at 80.3 mV. That zero is a cancellation between curvature terms which depends on the two slopes, so it offers no way to measure \(R_p\) when the slopes are unknown. For the slopes of this example, the symmetric difference is thus better than either single step at 10 mV, but better than only the anodic one beyond 34 mV. The crossover moves to smaller steps as the two slopes approach each other: for an anodic slope of 60 and a cathodic slope of 70 mV per decade it lies at 6.5 mV.

## The real electrode

The parameters are rough, and Tafel slopes of iron in acid depend on the solution and the state of the surface. The following estimates keep the other parameters fixed while one assumption is relaxed.

A single step relies on a steady rest potential. Suppose it falls by 1 mV before the readings, while the applied potentials stay where they were. The actual overpotentials are then +11 and −9 mV. The anodic error becomes −19.5 % and the symmetric error −3.7 %. If the rest potential rises by 1 mV instead, the errors are +0.8 % and +0.1 %. These small values come from drift and curvature cancelling, and do not show an accurate method. A shift changes the single-step result by about 10 percentage points, roughly the shift divided by the step, but the symmetric result by only about 2. The symmetric difference is less protected when the shift occurs between its two readings: its error is then +2.5 % for a fall of 1 mV and −5.8 % for a rise, if the anodic reading comes first. A smaller step would reduce the curvature error but increase this sensitivity.

Solution resistance adds to the measured resistance. A rough 1 Ω cm² is 0.7 % of \(R_p\) and changes the anodic error to −9.6 % and the symmetric error to −1.0 %, again by partial cancellation. The conversion to corrosion current needs \(B\) as well: taking the anodic slope as 70 instead of 60 mV per decade raises the inferred current by 10.5 % at a fixed measured resistance. That is comparable with the one-sided curvature errors in the current, and the symmetric difference does not remove it.

If the stated slopes apply at 25 °C and the transfer coefficients stay constant, the slopes at 60 °C are 67 and 134 mV per decade. The anodic, cathodic and symmetric errors become −9.2 %, +7.8 % and −1.5 %.

The remaining assumptions that can be sized are mild here. For a proton diffusion coefficient of \(9\times10^{-5}\) cm²/s, a concentration of 1 mol/L and a diffusion layer of 0.02 cm, the limiting current density is 434 mA/cm², and the corrosion current is 0.03 % of it. Treating both reactions as two-electron processes at 25 °C, the larger ratio of reverse to forward rate at rest is about \(5\times10^{-9}\). A double layer of 50 µF/cm² charges through the solution resistance with a time constant of about 50 µs. Adsorbed species and surface films can respond far more slowly. Their effect is not estimated here, and a reading taken before they settle does not measure the steady-state \(R_p\) of this model.

Numbers in the example were calculated in double precision.
